# Gauge-origin dependence of the kinetic, Zeeman and diamagnetic energies: test program

```python
# Gauge-origin shift in a uniform magnetic field B (atomic units, electron charge -1).
# A_O = B x (r-O)/2,  H_O = T + Z_O + D_O + V,  T = p^2/2, Z_O = B.L_O/2, D_O = A_O^2/2.
# For O' = O + d and k = B x d / 2:  psi' = exp(i k.r) psi,  E' = E.
# Any state: dT = k.<p> + k^2/2, dZ = k.<A> - k.<p> - k^2, dD = -k.<A> + k^2/2.
# Eigenstates: <p> = -<A>, dT = dD, dZ = -2 dD, dD = B^2(|c-O'|^2-|c-O|^2)/8, c centroid,
# with both distances taken perpendicular to B.
# Second-order perturbation theory: d(E_para) = -d(E_dia), and <Z> = 2 E_para at order B^2.
# Finite basis (CH4, RHF): d(E_para) = -S k^2/2, S = velocity-form sum, N in the basis limit.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, ao2mo
scf.hf.MUTE_CHKFILE = True

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
TESLA = pc['atomic unit of mag. flux density'][0]
print(f"hartree = {EV:.6f} eV; bohr = {ANG:.6f} A; field unit = {TESLA:.2f} T")

# ---------- symbolic operator identities in three dimensions ----------
r = sp.Matrix(sp.symbols('x y z', real=True))
Bv = sp.Matrix(sp.symbols('B1:4', real=True))
Ov = sp.Matrix(sp.symbols('O1:4', real=True))
dv = sp.Matrix(sp.symbols('d1:4', real=True))
f = sp.Function('f')(*r)
Vs = sp.Function('V')(*r)

def h_split(g, O):
    pg = sp.Matrix([-sp.I * sp.diff(g, q) for q in r])
    a = Bv.cross(r - O)
    return (-sum(sp.diff(g, q, 2) for q in r) / 2 + Bv.dot((r - O).cross(pg)) / 2
            + a.dot(a) * g / 8 + Vs * g)

def h_minimal(g, O):
    A = Bv.cross(r - O) / 2
    out = Vs * g
    for j in range(3):
        u = -sp.I * sp.diff(g, r[j]) + A[j] * g
        out += (-sp.I * sp.diff(u, r[j]) + A[j] * u) / 2
    return out

assert sp.expand(h_split(f, Ov) - h_minimal(f, Ov)) == 0
kr = (Bv.cross(dv) / 2).dot(r)
for sign, vanishes in ((1, True), (-1, False)):
    U = sp.exp(sign * sp.I * kr)
    res = sp.expand(sp.expand(h_split(U * f, Ov + dv) / U) - h_split(f, Ov))
    assert (res == 0) == vanishes

# ---------- planar one-electron model on a sinc grid ----------
def axis(n, length):
    x = np.linspace(-7 * length, 7 * length, n)
    h = x[1] - x[0]
    m = np.subtract.outer(np.arange(n), np.arange(n))
    s = (-1.0) ** m
    ms = np.where(m == 0, 1, m)
    return (x, -1j * np.where(m == 0, 0.0, s / (ms * h)),
            np.where(m == 0, np.pi ** 2 / 6, s / ms ** 2) / h ** 2)

def grid(n, wx, wy):
    x, px, tx = axis(n, wx ** -0.5)
    y, py, ty = axis(n, wy ** -0.5)
    e = np.eye(n)
    return (np.repeat(x, n), np.tile(y, n), np.kron(px, e), np.kron(e, py),
            np.kron(tx, e) + np.kron(e, ty))

def field_terms(g, B, O):
    X, Y, PX, PY, _ = g
    Z = 0.5 * B * ((X - O[0])[:, None] * PY - (Y - O[1])[:, None] * PX)
    return Z, B ** 2 / 8 * ((X - O[0]) ** 2 + (Y - O[1]) ** 2)

def ev(op, v):
    return float(np.real(np.vdot(v, op * v if op.ndim == 1 else op @ v)))

wx, wy, V0 = 0.010 / EV, 0.015 / EV, 0.010 / EV
width, bump = 40 / ANG, np.array([20, 10]) / ANG
B = 20 / TESLA
O0, O1 = np.zeros(2), np.array([60, -40]) / ANG
d = O1 - O0
k = 0.5 * B * np.array([-d[1], d[0]])
k2 = k @ k
G = grid(34, wx, wy)
X, Y, PX, PY, T = G
V = 0.5 * wx ** 2 * X ** 2 + 0.5 * wy ** 2 * Y ** 2 \
    + V0 * np.exp(-((X - bump[0]) ** 2 + (Y - bump[1]) ** 2) / (2 * width ** 2))
Z0, D0 = field_terms(G, B, O0)
Z1, D1 = field_terms(G, B, O1)
E0, W0 = eigh(T + Z0 + np.diag(V + D0), subset_by_index=[0, 3])
E1, W1 = eigh(T + Z1 + np.diag(V + D1), subset_by_index=[0, 3])
assert np.max(np.abs(E0 - E1)) < 1e-7 * wx
phase = np.exp(1j * (k[0] * X + k[1] * Y))
AX, AY = -0.5 * B * (Y - O0[1]), 0.5 * B * (X - O0[0])
tol = 1e-6 * wx
print(f"model: hw_x = {wx*EV:.3f} eV, hw_y = {wy*EV:.3f} eV, B = {B*TESLA:.1f} T, hw_c = {B*EV:.6e} eV")
print(f"bump: {V0*EV:.3f} eV, width {width*ANG:.0f} A, at ({bump[0]*ANG:.0f}, {bump[1]*ANG:.0f}) A")
print(f"d = ({d[0]*ANG:.0f}, {d[1]*ANG:.0f}) A; k = ({k[0]/ANG:.6e}, {k[1]/ANG:.6e}) 1/A; k^2/2 = {k2/2*EV:.6e} eV")
print(f"largest level difference between origins = {np.max(np.abs(E0-E1))*EV:.1e} eV")
for n in range(4):
    a, b = W0[:, n], W1[:, n]
    ov = np.vdot(phase * a, b)
    err = np.max(np.abs(b - phase * a * ov / abs(ov))) / np.max(np.abs(a))
    assert err < 1e-5 and abs(np.vdot(a, b)) < 0.99
    assert abs(ev(PX, a) + ev(AX, a)) < 1e-6 * wx ** 0.5
    assert abs(ev(PY, a) + ev(AY, a)) < 1e-6 * wx ** 0.5
    c = np.array([ev(X, a), ev(Y, a)])
    pred = B ** 2 / 8 * ((c - O1) @ (c - O1) - (c - O0) @ (c - O0))
    dT, dZ, dD = ev(T, b) - ev(T, a), ev(Z1, b) - ev(Z0, a), ev(D1, b) - ev(D0, a)
    assert abs(dD - pred) < tol and abs(dT - pred) < tol and abs(dZ + 2 * pred) < tol
    assert abs(ev(V, b) - ev(V, a)) < tol
    assert abs(dZ + dD) > 1e3 * tol
    unphased = ev(T, a) + ev(Z1, a) + ev(D1 + V, a) - E0[n]
    assert abs(unphased - k2 / 2) < tol
    print(f"state {n}: E = {E0[n]*EV:.8f} eV, dT = {dT*EV:.6e}, dZ = {dZ*EV:.6e}, dD = {dD*EV:.6e} eV")
    if n == 0:
        print(f"  centroid = ({c[0]*ANG:.4f}, {c[1]*ANG:.4f}) A; predicted dD = {pred*EV:.6e} eV")
        print(f"  k.<A> = {(k[0]*ev(AX,a)+k[1]*ev(AY,a))*EV:.6e} eV; k.<p> = {(k[0]*ev(PX,a)+k[1]*ev(PY,a))*EV:.6e} eV")
        print(f"  O : T = {ev(T,a)*EV:.6e}, Z = {ev(Z0,a)*EV:.6e}, D = {ev(D0,a)*EV:.6e}, V = {ev(V,a)*EV:.6e} eV")
        print(f"  O': T = {ev(T,b)*EV:.6e}, Z = {ev(Z1,b)*EV:.6e}, D = {ev(D1,b)*EV:.6e}, V = {ev(V,b)*EV:.6e} eV")
        print(f"  dZ + dD = {(dZ+dD)*EV:.6e} eV; dT + dZ + dD = {(dT+dZ+dD)*EV:.1e} eV")
        print(f"  overlap with phase = {abs(ov):.10f}, without = {abs(np.vdot(a,b)):.6f}; pointwise error = {err:.1e}")
        print(f"  energy rise without the phase = {unphased*EV:.6e} eV")

# superposition, which carries a net kinetic momentum; the printed shifts depend on its relative
# phase, which is defined only against the arbitrary phases of the computed eigenvectors
a = (W0[:, 0] + 1j * W0[:, 1] + W0[:, 2]) / np.sqrt(3)
best = max((np.exp(1j * t) for t in (0.0, 0.8, 1.6, 2.4)),
           key=lambda u: abs(ev(k[0] * PX + k[1] * PY + np.diag(k[0] * AX + k[1] * AY),
                                (W0[:, 0] + u * W0[:, 1]) / np.sqrt(2))))
a = (W0[:, 0] + best * W0[:, 1]) / np.sqrt(2)
b = phase * a
kp, kA = k[0] * ev(PX, a) + k[1] * ev(PY, a), k[0] * ev(AX, a) + k[1] * ev(AY, a)
dT, dZ, dD = ev(T, b) - ev(T, a), ev(Z1, b) - ev(Z0, a), ev(D1, b) - ev(D0, a)
assert abs(dT - (kp + k2 / 2)) < tol and abs(dZ - (kA - kp - k2)) < tol
assert abs(dD - (k2 / 2 - kA)) < tol and abs(dT - dD) > 1e3 * tol
print(f"superposition of states 0,1: dT = {dT*EV:.4e}, dZ = {dZ*EV:.4e}, dD = {dD*EV:.4e} eV")

# sums over field-free states
e, W = eigh(T + np.diag(V))
g0, om = W[:, 0], e[1:] - e[0]
me = lambda op: W[:, 1:].T @ (op * g0 if op.ndim == 1 else op @ g0)
assert np.max(np.abs(me(PX) - 1j * om * me(X))[:20]) < 1e-6 * wx ** 0.5
trk = 2 * np.sum(np.abs(me(PX)) ** 2 / om)
assert abs(trk - 1) < 1e-6
para0, para1 = (-np.sum(np.abs(me(Z)) ** 2 / om) for Z in (Z0, Z1))
dia0, dia1 = ev(D0, g0), ev(D1, g0)
kA0 = k[0] * ev(AX, g0) + k[1] * ev(AY, g0)
assert abs((para1 - para0) + (dia1 - dia0)) < tol
assert abs((para1 - para0) - (kA0 - k2 / 2)) < tol
print(f"field-free E0 = {e[0]*EV:.8f} eV; TRK sum = {trk:.8f}; k.<A>_0 = {kA0*EV:.6e} eV")
print(f"second order, O : dia = {dia0*EV:.6e}, para = {para0*EV:.6e}, sum = {(dia0+para0)*EV:.6e} eV")
print(f"second order, O': dia = {dia1*EV:.6e}, para = {para1*EV:.6e}, sum = {(dia1+para1)*EV:.6e} eV")
print(f"shifts: dia = {(dia1-dia0)*EV:.6e}, para = {(para1-para0)*EV:.6e} eV; exact E-E0 = {(E0[0]-e[0])*EV:.6e} eV")
Bw = 1 / TESLA
sc = (Bw / B) ** 2
Zw, Dw = field_terms(G, Bw, O1)
Ew, Ww = eigh(T + Zw + np.diag(V + Dw), subset_by_index=[0, 0])
# relative B^4 corrections are of order (B/omega)^2, about 1e-4 at this field
assert abs(ev(Zw, Ww[:, 0]) / (2 * para1 * sc) - 1) < 1e-3
assert abs((Ew[0] - e[0]) / ((dia1 + para1) * sc) - 1) < 1e-3
print(f"B = {Bw*TESLA:.0f} T, O': <Z> = {ev(Zw,Ww[:,0])*EV:.6e} eV, 2 E_para = {2*para1*sc*EV:.6e} eV")

# isotropic well against the Fock-Darwin closed form, origin displaced by d
GF = grid(30, wx, wx)
ZF, DF = field_terms(GF, B, O1)
EF, WF = eigh(GF[4] + ZF + np.diag(0.5 * wx ** 2 * (GF[0] ** 2 + GF[1] ** 2) + DF),
              subset_by_index=[0, 2])
Om, q = np.sqrt(wx ** 2 + B ** 2 / 4), B ** 2 * (d @ d) / 8
assert np.allclose(EF, [Om, 2 * Om - B / 2, 2 * Om + B / 2], rtol=1e-6, atol=0)
v = WF[:, 0]
assert abs(ev(GF[4], v) - (Om / 2 + q)) < tol and abs(ev(ZF, v) + 2 * q) < tol
assert abs(ev(DF, v) - (B ** 2 / (8 * Om) + q)) < tol
print(f"Fock-Darwin: Omega = {Om*EV:.8f} eV, B^2 d^2/8 = {q*EV:.6e} eV")
print(f"  T = {ev(GF[4],v)*EV:.6e}, Z = {ev(ZF,v)*EV:.6e}, D = {ev(DF,v)*EV:.6e} eV")

# ---------- CH4, restricted Hartree-Fock, B along z ----------
bond, shift = 1.09, 1.0 / ANG
s = bond / np.sqrt(3)
atoms = [('C', (0, 0, 0)), ('H', (s, s, s)), ('H', (s, -s, -s)),
         ('H', (-s, s, -s)), ('H', (-s, -s, s))]
Bm, Bf = 10 / TESLA, 500 / TESLA
km2 = (0.5 * Bm * shift) ** 2
print(f"CH4: bond = {bond} A, shift = {shift*ANG:.1f} A, B = {Bm*TESLA:.0f} T, k = {km2**0.5/ANG:.6e} 1/A")
gaps = []
for basis in ('cc-pvdz', 'unc-cc-pvdz', 'unc-cc-pvtz'):
    mol = gto.M(atom=atoms, basis=basis, verbose=0)
    N = mol.nelectron
    eri = mol.intor('int2e', aosym='s8')
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf._eri = eri
    mf.conv_tol = 1e-11
    Ehf = mf.kernel()
    assert mf.converged
    no = N // 2
    Co, Cv = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]
    nv = Cv.shape[1]
    vvoo = ao2mo.incore.general(eri, (Cv, Cv, Co, Co), compact=False).reshape(nv, nv, no, no)
    vovo = ao2mo.incore.general(eri, (Cv, Co, Cv, Co), compact=False).reshape(nv, no, nv, no)
    M = (vovo.transpose(0, 3, 2, 1) - vvoo.transpose(0, 2, 1, 3)).reshape(nv * no, nv * no)
    M = M + np.diag(np.subtract.outer(mf.mo_energy[no:], mf.mo_energy[:no]).ravel())

    def response(mat):
        w = (Cv.T @ mat @ Co).ravel()
        return w @ np.linalg.solve(M, w)

    dm = mf.make_rdm1()
    S = 4 * response(mol.intor('int1e_ipovlp')[1])
    out = []
    for org in ((0, 0, 0), (shift, 0, 0)):
        with mol.with_common_orig(org):
            rxg = mol.intor('int1e_cg_irxp')[2]
            rr = mol.intor('int1e_rr').reshape(9, mol.nao, mol.nao)
        rho2 = rr[0] + rr[4]
        dia, para = np.sum(dm * rho2) / 8, -0.5 * response(rxg)   # per B^2
        out.append((dia * Bm ** 2, para * Bm ** 2))
        if basis == 'cc-pvdz':
            Zm = -0.5j * Bf * rxg
            hB = mf.get_hcore() + Zm + Bf ** 2 / 8 * rho2
            ff = scf.RHF(mol)
            ff.chkfile = None
            ff._eri = eri
            ff.conv_tol = 1e-11
            ff.conv_tol_grad = 1e-8
            ff.get_hcore = lambda *args, h=hB: h
            Eff = ff.kernel(dm0=dm.astype(complex))
            assert ff.converged
            zexp = np.einsum('ij,ji', Zm, ff.make_rdm1()).real
            assert abs(Eff - Ehf - (dia + para) * Bf ** 2) < 1e-3 * dia * Bf ** 2
            assert abs(zexp - 2 * para * Bf ** 2) < 1e-3 * abs(2 * para) * Bf ** 2
            print(f"  finite field {Bf*TESLA:.0f} T, origin x = {org[0]*ANG:.1f} A: dE = {(Eff-Ehf)*EV:.5e}, "
                  f"response = {(dia+para)*Bf**2*EV:.5e} eV")
            print(f"    <Z> = {zexp*EV:.5e}, 2 E_para = {2*para*Bf**2*EV:.5e} eV")
    (da, pa), (db, pb) = out
    assert abs((db - da) / (N * km2 / 2) - 1) < 1e-6
    assert abs((pb - pa) / (-S * km2 / 2) - 1) < 1e-6
    gaps.append(abs(N - S))
    print(f"{basis}: {mol.nao} functions, E_HF = {Ehf*EV:.4f} eV, S = {S:.4f}, N = {N}")
    print(f"  at C   : dia = {da*EV:.5e}, para = {pa*EV:.5e}, sum = {(da+pa)*EV:.5e} eV")
    print(f"  shifted: dia = {db*EV:.5e}, para = {pb*EV:.5e}, sum = {(db+pb)*EV:.5e} eV")
    print(f"  shifts : dia = {(db-da)*EV:.5e}, para = {(pb-pa)*EV:.5e}, error = {(db+pb-da-pa)*EV:.5e} eV")
assert gaps[-1] < gaps[0]
print("checks complete")
```

Printed output:

```
hartree = 27.211386 eV; bohr = 0.529177 A; field unit = 235051.76 T
model: hw_x = 0.010 eV, hw_y = 0.015 eV, B = 20.0 T, hw_c = 2.315353e-03 eV
bump: 0.010 eV, width 40 A, at (20, 10) A
d = (60, -40) A; k = (6.077070e-03, 9.115605e-03) 1/A; k^2/2 = 4.572932e-04 eV
largest level difference between origins = 3.4e-16 eV
state 0: E = 0.01957474 eV, dT = 5.189171e-04, dZ = -1.037834e-03, dD = 5.189171e-04 eV
  centroid = (-6.7606, -1.3816) A; predicted dD = 5.189171e-04 eV
  k.<A> = -6.162390e-05 eV; k.<p> = 6.162390e-05 eV
  O : T = 5.852496e-03, Z = -1.403097e-05, D = 6.439200e-05, V = 1.367188e-02 eV
  O': T = 6.371413e-03, Z = -1.051865e-03, D = 5.833091e-04, V = 1.367188e-02 eV
  dZ + dD = -5.189171e-04 eV; dT + dZ + dD = -3.3e-17 eV
  overlap with phase = 1.0000000000, without = 0.981610; pointwise error = 7.7e-12
  energy rise without the phase = 4.572932e-04 eV
state 1: E = 0.02846302 eV, dT = 4.767809e-04, dZ = -9.535619e-04, dD = 4.767809e-04 eV
state 2: E = 0.03400980 eV, dT = 5.107450e-04, dZ = -1.021490e-03, dD = 5.107450e-04 eV
state 3: E = 0.03743339 eV, dT = 4.576702e-04, dZ = -9.153404e-04, dD = 4.576702e-04 eV
superposition of states 0,1: dT = 1.5086e-03, dZ = -2.0151e-03, dD = 5.0651e-04 eV
field-free E0 = 0.01951722 eV; TRK sum = 1.00000000; k.<A>_0 = -6.149846e-05 eV
second order, O : dia = 6.467178e-05, para = -7.013962e-06, sum = 5.765782e-05 eV
second order, O': dia = 5.834634e-04, para = -5.258056e-04, sum = 5.765782e-05 eV
shifts: dia = 5.187917e-04, para = -5.187917e-04 eV; exact E-E0 = 5.751683e-05 eV
B = 1 T, O': <Z> = -2.629030e-06 eV, 2 E_para = -2.629028e-06 eV
Fock-Darwin: Omega = 0.01006679 eV, B^2 d^2/8 = 4.572932e-04 eV
  T = 5.490687e-03, Z = -9.145864e-04, D = 5.238593e-04 eV
CH4: bond = 1.09 A, shift = 1.0 A, B = 10 T, k = 7.596337e-05 1/A
  finite field 500 T, origin x = 0.0 A: dE = 2.66097e-04, response = 2.66097e-04 eV
    <Z> = -1.98584e-04, 2 E_para = -1.98582e-04 eV
  finite field 500 T, origin x = 1.0 A: dE = 4.11939e-04, response = 4.11941e-04 eV
    <Z> = -1.00616e-03, 2 E_para = -1.00616e-03 eV
cc-pvdz: 34 functions, E_HF = -1093.8626 eV, S = 7.3465, N = 10
  at C   : dia = 1.46155e-07, para = -3.97164e-08, sum = 1.06439e-07 eV
  shifted: dia = 3.66008e-07, para = -2.01231e-07, sum = 1.64776e-07 eV
  shifts : dia = 2.19853e-07, para = -1.61515e-07, error = 5.83374e-08 eV
unc-cc-pvdz: 54 functions, E_HF = -1093.9650 eV, S = 8.6609, N = 10
  at C   : dia = 1.46831e-07, para = -3.98485e-08, sum = 1.06983e-07 eV
  shifted: dia = 3.66684e-07, para = -2.30261e-07, sum = 1.36423e-07 eV
  shifts : dia = 2.19853e-07, para = -1.90412e-07, error = 2.94405e-08 eV
unc-cc-pvtz: 106 functions, E_HF = -1094.2668 eV, S = 9.6293, N = 10
  at C   : dia = 1.46774e-07, para = -4.61197e-08, sum = 1.00654e-07 eV
  shifted: dia = 3.66627e-07, para = -2.57823e-07, sum = 1.08803e-07 eV
  shifts : dia = 2.19853e-07, para = -2.11703e-07, error = 8.14902e-09 eV
checks complete
```
